# Thermodynamic factor of an ideal associated liquid at equal composition: a numerical check

```python
"""
Thermodynamic factor of an ideal associated liquid (species A, B, AB).

Result under test:
    Phi = d ln a_A / d ln x = 1/sqrt(1 - 4 K x (1-x)/(1+K)),
    so Phi = sqrt(1+K) at x = 1/2, which is 3 for K = 8.
Symbols:
    x    overall atomic fraction of A
    K    standard formation constant of AB; equals y_AB/(y_A y_B), with y the
         true species mole fractions, only when the interaction w is zero
    n    moles of AB per mole of atoms (free A: x-n, free B: 1-x-n)
    a_A  activity of component A relative to pure liquid A
    g    molar Gibbs energy of mixing divided by R T, per mole of atoms
"""
import numpy as np
from scipy.constants import R
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy


def pair_amount_formula(x, K):
    return 0.5 * (1 - np.sqrt(1 - 4 * K * x * (1 - x) / (1 + K)))


def phi_formula(x, K):
    return 1 / np.sqrt(1 - 4 * K * x * (1 - x) / (1 + K))


def species_from_mass_action(x, K):
    """Solve the equilibrium condition numerically; return n, y_A, y_B, y_AB."""
    def imbalance(n):
        return n * (1 - n) - K * (x - n) * (1 - x - n)
    n = brentq(imbalance, 0, min(x, 1 - x), xtol=1e-15, rtol=1e-14)
    total = 1 - n
    return n, (x - n) / total, (1 - x - n) / total, n / total


def log_activity_slopes(x, K, h=1e-4):
    """Finite-difference d ln y_i/dx for A, B and AB."""
    upper = np.log(species_from_mass_action(x + h, K)[1:])
    lower = np.log(species_from_mass_action(x - h, K)[1:])
    return (upper - lower) / (2 * h)


def minimized_gibbs(x, K, w=0.0):
    """Minimum of g over n; w is a free-atom/associate interaction over RT."""
    def gibbs(n):
        amounts = np.array([x - n, 1 - x - n, n])
        total = 1 - n
        mixing = np.sum(xlogy(amounts, amounts / total))
        return mixing - n * np.log(K) + w * (1 - 2 * n) * n / total
    best = minimize_scalar(gibbs, bounds=(0, min(x, 1 - x)),
                           method="bounded", options={"xatol": 1e-12})
    assert best.success
    return best.fun


def phi_from_gibbs(x, K, w=0.0, h=0.004):
    values = [minimized_gibbs(x + j * h, K, w) for j in (-2, -1, 0, 1, 2)]
    curvature = np.dot([-1, 16, -30, 16, -1], values) / (12 * h**2)
    return x * (1 - x) * curvature


def phi_two_associates(x, K, K2, h=1e-4):
    """Phi with AB and A2B, K2 = y_A2B/(y_A^2 y_B); also returns y_A2B."""
    def composition(y_a):
        y_b = (1 - y_a) / (1 + K * y_a + K2 * y_a**2)
        y_ab, y_a2b = K * y_a * y_b, K2 * y_a**2 * y_b
        atoms_a = y_a + y_ab + 2 * y_a2b
        atoms_b = y_b + y_ab + y_a2b
        return atoms_a / (atoms_a + atoms_b), y_a2b
    y_a = brentq(lambda y: composition(y)[0] - x, 1e-9, 1 - 1e-9, xtol=1e-15)
    slope = (composition(y_a * np.exp(h))[0]
             - composition(y_a * np.exp(-h))[0]) / (2 * h)
    return x / slope, composition(y_a)[1]


def interdiffusion_independent_atoms(x, K, d_atom):
    """Flux of A in the number-fixed frame per unit composition gradient."""
    slope_a, slope_b, _ = log_activity_slopes(x, K)
    flux_a = x * d_atom * slope_a
    flux_b = (1 - x) * d_atom * slope_b
    return (1 - x) * flux_a - x * flux_b


def interdiffusion_lasting_pairs(x, K, d_free, d_pair):
    """As above, but AB moves as one unit between rare exchanges."""
    n = species_from_mass_action(x, K)[0]
    slope_a, slope_b, slope_ab = log_activity_slopes(x, K)
    flux_a = (x - n) * d_free * slope_a + n * d_pair * slope_ab
    flux_b = (1 - x - n) * d_free * slope_b + n * d_pair * slope_ab
    return (1 - x) * flux_a - x * flux_b


# Formula against two numerical roads, away from the symmetric point as well
for K_test in (0.1, 1.0, 8.0, 50.0):
    for x_test in (0.1, 0.3, 0.5, 0.8):
        n_num, ya_num, yb_num, yab_num = species_from_mass_action(x_test, K_test)
        expected = phi_formula(x_test, K_test)
        slopes = log_activity_slopes(x_test, K_test)
        assert abs(n_num - pair_amount_formula(x_test, K_test)) < 1e-11
        assert abs(x_test * slopes[0] / expected - 1) < 2e-5
        assert abs(-(1 - x_test) * slopes[1] / expected - 1) < 2e-5
        assert abs(phi_from_gibbs(x_test, K_test) / expected - 1) < 1e-4
        assert abs((1 + yab_num) / (1 - yab_num) / expected - 1) < 1e-10
        # Component activities equal free-species mole fractions
        g_from_activities = (x_test * np.log(ya_num)
                             + (1 - x_test) * np.log(yb_num))
        assert abs(minimized_gibbs(x_test, K_test) - g_from_activities) < 1e-10
assert abs(x_test * log_activity_slopes(x_test, 1e-7)[0] - 1) < 1e-5

# Requested state
K, x = 8.0, 0.5
n, y_a, y_b, y_ab = species_from_mass_action(x, K)
phi = phi_formula(x, K)
phi_activity = x * log_activity_slopes(x, K)[0]
phi_gibbs = phi_from_gibbs(x, K)
assert abs(phi - 3) < 1e-12
assert max(abs(y_a - 0.25), abs(y_b - 0.25), abs(y_ab - 0.5)) < 1e-12

# Round model inputs
temperature = 1100.0       # K
association_heat = -25e3   # J per mole of AB
tracer_d = 5e-5            # cm2/s
anneal_time = 60.0         # s
interaction = 2e3          # J/mol
K2 = 8.0


def K_at(T):
    return K * np.exp(-association_heat / R * (1 / T - 1 / temperature))


gamma_a = y_a / x
excess_gibbs = R * temperature * (x * np.log(y_a / x)
                                  + (1 - x) * np.log(y_b / (1 - x)))
mixing_heat = n * association_heat
dT = 1.0
heat_from_gibbs = R * (
    minimized_gibbs(x, K_at(temperature + dT))
    - minimized_gibbs(x, K_at(temperature - dT))
) / (1 / (temperature + dT) - 1 / (temperature - dT))
assert abs(heat_from_gibbs / mixing_heat - 1) < 1e-4

# Regular solution with the same excess Gibbs energy at this composition
omega = excess_gibbs / (R * temperature * x * (1 - x))
step = 1e-4


def regular_log_activity(z):
    return np.log(z) + omega * (1 - z)**2


phi_regular = x * (regular_log_activity(x + step)
                   - regular_log_activity(x - step)) / (2 * step)
assert abs(phi_regular - (1 + 2 * np.log(2))) < 1e-6

# Two limits of associate lifetime, with the tracer diffusivity held fixed
d_darken = phi * tracer_d
assert abs(interdiffusion_independent_atoms(x, K, tracer_d) / d_darken - 1) < 1e-5
lasting = {}
for ratio in (1.0, 0.5):
    d_free = tracer_d / ((x - n) / x + ratio * n / x)
    lasting[ratio] = interdiffusion_lasting_pairs(x, K, d_free, ratio * d_free)
    assert abs(lasting[ratio] / d_free - 1) < 1e-5
assert abs(lasting[1.0] / tracer_d - 1) < 1e-5

length_darken = 20 * np.sqrt(d_darken * anneal_time)
length_tracer = 20 * np.sqrt(tracer_d * anneal_time)

# Sizes of neglected thermodynamic effects
w = interaction / (R * temperature)
phi_plus = phi_from_gibbs(x, K, w)
phi_minus = phi_from_gibbs(x, K, -w)
phi_check, _ = phi_two_associates(x, K, 0.0)
assert abs(phi_check - phi) < 1e-5
phi_second, y_a2b = phi_two_associates(x, K, K2)

print("INPUTS")
print(f"Formation constant K = {K:.1f} (no unit)")
print(f"Overall atomic fraction x = {x:.2f}")
print(f"Temperature = {temperature:.0f} K")
print(f"Association enthalpy = {association_heat/1e3:.1f} kJ/mol AB")
print(f"Tracer diffusivity = {tracer_d:.2e} cm2/s")
print(f"Anneal time = {anneal_time:.0f} s")
print("EQUILIBRIUM AND THERMODYNAMIC FACTOR")
print(f"AB per mole of atoms n = {n:.6f} mol")
print(f"Species fraction y_A = {y_a:.6f}")
print(f"Species fraction y_B = {y_b:.6f}")
print(f"Species fraction y_AB = {y_ab:.6f}")
print(f"Phi, formula = {phi:.6f}")
print(f"Phi, activity derivative = {phi_activity:.6f}")
print(f"Phi, minimized Gibbs energy = {phi_gibbs:.6f}")
print(f"Activity coefficient of A = {gamma_a:.4f}")
print(f"Excess Gibbs energy = {excess_gibbs/1e3:.3f} kJ/mol atoms")
print(f"Mixing enthalpy = {mixing_heat/1e3:.3f} kJ/mol atoms")
print(f"Matched regular solution Omega/RT = {omega:.4f}")
print(f"Matched regular solution Phi = {phi_regular:.4f}")
print("DIFFUSION")
print(f"D, short-lived associates = {d_darken:.3e} cm2/s")
print(f"D, lasting AB, equal mobility = {lasting[1.0]:.3e} cm2/s")
print(f"D, lasting AB, half mobility = {lasting[0.5]:.3e} cm2/s")
print(f"2 sqrt(D t), short-lived = {length_darken:.3f} mm")
print(f"2 sqrt(D t), lasting, equal mobility = {length_tracer:.3f} mm")
print("SIZES OF NEGLECTED EFFECTS")
print(f"Trial interaction size = {interaction/1e3:.1f} kJ/mol")
print(f"Phi, repulsive interaction = {phi_plus:.4f}")
print(f"Phi, attractive interaction = {phi_minus:.4f}")
print(f"Trial A2B formation constant = {K2:.1f} (no unit)")
print(f"Species fraction y_A2B = {y_a2b:.4f}")
print(f"Phi with A2B added = {phi_second:.4f}")
for T in (1000.0, 1200.0):
    print(f"At {T:.0f} K: K = {K_at(T):.3f}, Phi = {phi_formula(x, K_at(T)):.4f}")
for z in (0.1, 0.3, 0.4, 0.45):
    print(f"At x = {z:.2f}: Phi = {phi_formula(z, K):.4f}")
print("no test failed")
```

It prints:

```
INPUTS
Formation constant K = 8.0 (no unit)
Overall atomic fraction x = 0.50
Temperature = 1100 K
Association enthalpy = -25.0 kJ/mol AB
Tracer diffusivity = 5.00e-05 cm2/s
Anneal time = 60 s
EQUILIBRIUM AND THERMODYNAMIC FACTOR
AB per mole of atoms n = 0.333333 mol
Species fraction y_A = 0.250000
Species fraction y_B = 0.250000
Species fraction y_AB = 0.500000
Phi, formula = 3.000000
Phi, activity derivative = 3.000000
Phi, minimized Gibbs energy = 3.000000
Activity coefficient of A = 0.5000
Excess Gibbs energy = -6.339 kJ/mol atoms
Mixing enthalpy = -8.333 kJ/mol atoms
Matched regular solution Omega/RT = -2.7726
Matched regular solution Phi = 2.3863
DIFFUSION
D, short-lived associates = 1.500e-04 cm2/s
D, lasting AB, equal mobility = 5.000e-05 cm2/s
D, lasting AB, half mobility = 7.500e-05 cm2/s
2 sqrt(D t), short-lived = 1.897 mm
2 sqrt(D t), lasting, equal mobility = 1.095 mm
SIZES OF NEGLECTED EFFECTS
Trial interaction size = 2.0 kJ/mol
Phi, repulsive interaction = 3.0832
Phi, attractive interaction = 2.9352
Trial A2B formation constant = 8.0 (no unit)
Species fraction y_A2B = 0.0856
Phi with A2B added = 2.8664
At 1000 K: K = 10.515, Phi = 3.3934
At 1200 K: K = 6.370, Phi = 2.7148
At x = 0.10: Phi = 1.2127
At x = 0.30: Phi = 1.9868
At x = 0.40: Phi = 2.6112
At x = 0.45: Phi = 2.8868
no test failed
```
